# Why a Virtual-Crystal Band Structure Contains No Alloy Resistance

**Q:** I have a band structure for In$_{0.53}$Ga$_{0.47}$As, calculated by putting an averaged cation on every cation site. It gives the gap and the mass at the right composition. Surely the resistance caused by alloying is in there too, perhaps through the mass?

**A:** Let us see what the averaging keeps. Call the two species A and B, and let $c_R=1$ if site $R$ holds B and $c_R=0$ if it holds A. The fraction of B is $x$. With $\Delta v=v_B-v_A$, the potential of one particular sample is

$$
V=\sum_R[(1-c_R)v_A+c_Rv_B]=\sum_R[v_A+c_R\Delta v],
$$

where each term is centred on its own site. Adding and subtracting $x\Delta v$ at every site gives

$$
V=\underbrace{\sum_R[v_A+x\Delta v]}_{\text{virtual crystal}}+\underbrace{\sum_R(c_R-x)\Delta v}_{\text{fluctuation}} .
$$

Your calculation used the first sum. Every site in it is the same, so it is periodic. What does an electron do in a periodic potential?

**Q:** It occupies a Bloch state.

**A:** And a Bloch state is an eigenstate, so with no applied field its time evolution is a phase factor:

$$
\psi_k(t)=e^{-iE_kt/\hbar}\psi_k(0).
$$

The phase cancels in every expectation value, including the velocity. A current, once started, does not decay. The averaged mass tells you how a carrier responds to a force, but it supplies no process that takes momentum away. If you add phonons or charged impurities, you get their resistance. The alloy part is still missing.

**Q:** But the part I dropped averages to zero. How can something with zero mean cause resistance?

**A:** Because the scattering rate contains the square of a matrix element, and the square must be taken before the average. Consider $N$ sites with one orbital each, where $\Delta$ is the energy difference between a B site and an A site. The fluctuation connects Bloch states $k$ and $k'\neq k$ through

$$
M=\frac{\Delta}{N}\sum_R(c_R-x)e^{iq\cdot R},\qquad q=k-k'.
$$

I assume that the sites are occupied independently. Then $\langle c_R-x\rangle=0$, so $\langle M\rangle=0$, as you say. For the square we need the average of $(c_R-x)(c_{R'}-x)$. For two different sites it factorizes into $0\times0$. For the same site, $c_R^2=c_R$ because $c_R$ is 0 or 1, so

$$
\langle(c_R-x)^2\rangle=\langle c_R\rangle-2x\langle c_R\rangle+x^2=x-2x^2+x^2=x(1-x).
$$

In the double sum for $|M|^2$ only the $N$ terms with $R=R'$ survive, and their phase factors are 1:

$$
\langle|M|^2\rangle=\frac{\Delta^2}{N^2}\,N\,x(1-x)=\frac{x(1-x)\Delta^2}{N}.
$$

A ring of eight sites is small enough to list all $2^8=256$ arrangements. Measure energies in units of the hopping energy and take $x=0.3$, $\Delta=0.6$. The weighted mean of $M$ vanishes to rounding error, while the mean of $|M|^2$ is 0.00945. The formula gives $0.3\times0.7\times0.36/8=0.00945$.

**Q:** That factor $1/N$ worries me. In a large crystal the matrix element goes to zero.

**A:** Each one does, but the number of final states grows as $N$. Let $D(E)$ be the number of states per site, per unit energy and for one spin; the site potential does not flip spins. For weak scattering, Fermi's golden rule gives

$$
\frac1\tau=\frac{2\pi}{\hbar}\sum_{k'}\langle|M|^2\rangle\,\delta(E_k-E_{k'})
=\frac{2\pi}{\hbar}\,\frac{x(1-x)\Delta^2}{N}\,N D(E)
=\frac{2\pi}{\hbar}x(1-x)\Delta^2D(E).
$$

The size of the sample cancels.

**Q:** That is the rate of leaving state $k$. Is it also the rate at which current is lost?

**A:** Here it is. The mean square does not depend on $k'$, so $k'$ and $-k'$ are equally likely final states. They have the same energy and opposite velocities, and the scattered electrons therefore carry no current on average. What remains is the current of the unscattered ones, $J(t)=J(0)e^{-t/\tau}$.

This can be tested without the golden rule, by solving the time-dependent Schrödinger equation for a Bloch wave on random square lattices of $160\times160$ sites. Use $\hbar=1$, hopping 1, $\Delta=\pm0.6$ and a Bloch energy of $-2$, where counting states gives $D=0.1093$. I average the decay rates for the two signs of $\Delta$, because the first correction to the golden rule is of third order and odd in $\Delta$.

- At $x=0.10$ the current decays at a rate 0.0228; the golden rule gives 0.0223.
- At $x=0.25$ the values are 0.0468 and 0.0464.
- At $x=0.50$ they are 0.0610 and 0.0618.

After this averaging, the differences are about 2% of the golden-rule rate or less. A real alloy has only one sign of $\Delta$, and the third-order term then changes the rate by about a quarter at $x=0.10$; at $x=0.50$ it vanishes. To lowest order, with $\Delta$ and $D$ held fixed, the rate follows $x(1-x)$. It vanishes for either pure material and is largest at equal composition. For small $x$ it becomes proportional to $x$, as it should for a few independent impurities.

**Q:** And the virtual crystal on the same lattice?

**A:** Give every site the average energy, and by time 50 the current has changed by less than one part in $10^{13}$. A decay at the rate 0.0610 would have left $e^{-3.05}$, about 5% of it.

**Q:** Then I would put it this way: resistance appears because the real sites differ from the average site.

**A:** That is not quite enough. Arrange equal numbers of A and B as a checkerboard. Every site now differs from the average by $\Delta/2$, just as in the random alloy at $x=0.5$. Yet the structure is periodic, with a larger cell, and it has Bloch states of its own.

In the same calculation the checkerboard current stays within 5% of its initial value up to time 50. It is not perfectly constant because the starting wave is a Bloch state of the averaged lattice, not of the checkerboard. The checkerboard mixes it with one other state, which has the opposite velocity and lies 4 units higher in energy. With a coupling of 0.3, the share of that state reaches roughly $(2\times0.3/4)^2\approx0.022$. Each electron transferred removes its current twice over, so the dip is about 0.044; the finite time step of the simulation enlarges it to 0.048. The current oscillates and comes back.

So the cause is the *random* part of the deviation. If neighbouring occupations are correlated, through clustering or partial order, the terms with $R\neq R'$ no longer vanish and $x(1-x)$ alone is not the right factor.

**Q:** How large is the effect in something I could build?

**A:** Take an In$_{0.53}$Ga$_{0.47}$As quantum well at 10 K, with electrons in its lowest subband. Let $z$ be the growth direction, $L$ the width and $A$ the area. For a first estimate I take hard walls, one parabolic isotropic band of mass $m$, and no screening. The envelope is $\chi(z)=\sqrt{2/L}\,\sin(\pi z/L)$ times a plane wave $e^{ik\cdot\rho}/\sqrt A$ along the layer.

Let $\Omega$ be the volume per cation. I define an effective energy $\Delta U$ by saying that $\Delta U\,\Omega$ is the site difference integrated over space, as felt by the band-edge state. It need not equal a band offset. Then

$$
M=\frac{\Delta U\,\Omega}{A}\sum_R(c_R-x)\chi^2(z_R)e^{iq\cdot\rho_R}.
$$

Averaging the square as before leaves one sum over sites. Since $\chi$ varies slowly between sites, that sum is an integral with one site per volume $\Omega$:

$$
\langle|M|^2\rangle=x(1-x)\frac{\Delta U^2\Omega^2}{A^2}\sum_R\chi^4(z_R)
=\frac{x(1-x)\Delta U^2\Omega}{A}\int\chi^4\,dz .
$$

The average of $\sin^4$ over the well is $3/8$, so

$$
\int\chi^4dz=\frac{4}{L^2}\,\frac{3L}{8}=\frac{3}{2L}.
$$

Next we count final states. A ring in $k$-space holds $A\,2\pi k\,dk/(2\pi)^2$ states of one spin. From $E=\hbar^2k^2/2m$ we have $k\,dk=m\,dE/\hbar^2$, so there are $Am/(2\pi\hbar^2)$ states per unit energy. The area cancels:

$$
\frac1\tau=\frac{2\pi}{\hbar}\,x(1-x)\Delta U^2\Omega\,\frac{3}{2L}\,\frac{m}{2\pi\hbar^2}
=\frac{3m\,x(1-x)\Delta U^2\Omega}{2L\hbar^3}.
$$

In a steady field $F$, the force $eF$ balances the momentum loss $mv/\tau$. The mobility is therefore $\mu=v/F=e\tau/m$. The rate does not depend on energy, so no thermal average is needed.

**Q:** Please put in numbers.

**A:** I use rough typical values: $L=15$ nm, $m=0.042\,m_0$, $\Delta U=0.5$ eV and lattice constant 0.587 nm. There is one cation per quarter of the cubic cell, so $\Omega=0.587^3/4=0.0506$ nm$^3$. Then

$$
x(1-x)\Delta U^2\Omega=0.2491\times0.25\times0.0506=3.15\times10^{-3}\ \text{eV}^2\,\text{nm}^3 .
$$

Multiplying by $3/(2L)=0.100$ nm$^{-1}$ gives $A\langle|M|^2\rangle=3.15\times10^{-4}$ eV$^2$ nm$^2$. A direct average over random cation arrangements agrees within its sampling error of about 2%. With 0.0877 states per eV and nm$^2$,

$$
\frac1\tau=\frac{2\pi}{6.58\times10^{-16}\ \text{eV s}}\times3.15\times10^{-4}\times0.0877\ \text{eV}
=2.64\times10^{11}\ \text{s}^{-1}.
$$

So $\tau=3.8$ ps and $\mu=1.6\times10^5$ cm$^2$/Vs, or 16 m$^2$/Vs. For $n=8\times10^{11}$ electrons per cm$^2$, the alloy part of the sheet resistance, $1/(ne\mu)$, is 49 ohm per square. The virtual crystal sets it to zero.

**Q:** How much of that survives in a less idealized well?

**A:** The size does, but not the second digit. The Fermi energy is 46 meV. With walls 0.5 eV high and band bending from donors shared equally between the two sides, the second subband lies 78 meV above the first, so one occupied subband is reasonable. At 20 nm width the spacing has already fallen to about the Fermi energy; beyond that the one-subband picture fails, and with it the growth of $\mu$ in proportion to $L$.

I include three corrections to the alloy term itself. The band is not parabolic, and the mass at the Fermi level is 1.16 times the band-edge mass. Since $1/\tau\propto m$ and $\mu=e\tau/m$, this divides the mobility by $1.16^2\approx1.35$. Finite walls and this symmetric band bending spread the electrons out and multiply the rate by 0.81; with donors on one side only the factor is about 0.85. Screening multiplies it by 0.78. Together they give $1.9\times10^5$ cm$^2$/Vs. Left out is the mixing of valence character into the state at the Fermi level; if $\Delta U$ acts only on the band-edge component, a two-band model lowers the rate by a further factor of about 0.86.

Other scatterers add to the rate. In units of the unscreened alloy rate, rough interfaces contribute 0.14 and donors 20 nm outside the well 0.09. Acoustic phonons contribute 0.01 to 0.02 through the deformation potential; their piezoelectric coupling is left out. With these terms included, the mobility is roughly $1.3\times10^5$ cm$^2$/Vs. The roughness figure is for a well without band bending. Symmetric bending raises it to about 0.20 and lowers the mobility to about $1.2\times10^5$ cm$^2$/Vs. Donors on one side only push the electrons against one wall, which raises it to about 0.36 and lowers the mobility to about $1.0\times10^5$ cm$^2$/Vs. The roughness and $\Delta U$ are the least certain inputs; the alloy rate goes as $\Delta U^2$.

**Q:** Does this describe a cryogenic transistor?

**A:** It can describe the channel, but the donors of a transistor may lie much closer than 20 nm. Let us see what a 5 nm spacer would do. The squared potential of donors at distance $d$ from the well centre falls as $e^{-2qd}$, so small deflection angles $\theta$ dominate, with $q\approx k_F\theta$. Momentum loss adds a weight $1-\cos\theta\approx\theta^2/2$. If the screened potential is otherwise taken as constant, the rate scales as

$$
\int_0^\infty\theta^2e^{-2k_F\theta d}\,d\theta\propto d^{-3}.
$$

Reducing the spacer to 5 nm changes $d$ from 27.5 to 12.5 nm, for which this rule gives a factor $2.2^3\approx11$. That is too large, because closer donors scatter through larger $q$, where the screened potential is weaker. At the same electron density the donor rate still rises several times over. Alloy scattering is then one of two comparable causes.

At room temperature polar optical phonons dominate. If the total mobility is roughly $10^4$ cm$^2$/Vs, the idealized well gives an alloy share of the resistance of about $10^4/(1.6\times10^5)$, or 6%. Warm electrons also reach the second subband and energies where the mass is larger, which raises the share to roughly 10%. A virtual-crystal calculation with phonons could then come close to the total and still have no alloy scattering in it.

**Q:** Could I repair my band structure by using a large cell with a random arrangement inside?

**A:** The cell would contain the fluctuations, which is a real gain: you could extract scattering matrix elements from it. But if you repeat it periodically and read off the bands, you have Bloch states again, and they carry current without decay. You still need the transport step. Where the virtual crystal gives the right gap and mass, as you found here, keep it for those, and calculate the scattering from the random differences that the average removed. The numerical output lists the channel parameters and the main results.

## Computed values

```
RING, all configurations (energies in units of hopping)
sites 8, x 0.3, Delta 0.6
virtual-crystal site energy: 0.1800
largest |mean matrix element|: 7.0e-18
mean square element: 0.009450, formula 0.009450
SQUARE LATTICE (rates in units of hopping/hbar)
Bloch energy -2.00, states per site 0.1093
x 0.10: decay rate 0.0228, golden rule 0.0223
x 0.25: decay rate 0.0468, golden rule 0.0464
x 0.50: decay rate 0.0610, golden rule 0.0618
virtual crystal: largest current change to time 50: 3.9e-14
ordered x=0.5: current stays in 0.952 to 1.000
InGaAs CHANNEL, rough typical inputs
In fraction 0.53, lattice constant 0.587 nm, mass 0.042 m0
dU 0.5 eV, width 15.0 nm, temperature 10.0 K
electron density 8.00e+11 cm^-2
x(1-x) 0.2491, volume per cation 0.05057 nm^3
x(1-x) dU^2 Omega: 3.149e-03 eV^2 nm^3
integral chi^4: 0.1000 /nm, diagonalized 0.0997 /nm
area*<|M|^2>: formula 3.149e-04, sampled 3.147e-04 eV^2 nm^2
states per spin: 0.08772, counted 0.08773 /(eV nm^2)
Fermi energy 45.6 meV, kT 0.862 meV
alloy scattering rate 2.637e+11 /s, time 3.79 ps
ALLOY MOBILITY 1.588e+05 cm^2/Vs = 15.9 m^2/Vs
alloy sheet resistance 49.1 ohm per square
k_F times mean free path: 525
NEGLECTED EFFECTS, rough inputs
nonparabolicity 1.2 /eV, barrier 0.5 eV, permittivity 13.9
roughness 0.3 nm high, 5.0 nm long; spacer 20.0 nm
deformation potential 7.0 eV, stiffness 110 GPa
second subband above first: 78.4 meV
mass at Fermi level / band-edge mass: 1.164
real / hard-wall integral chi^4: 0.811
screened / unscreened alloy rate: 0.777
other rates / unscreened alloy rate:
  interface roughness 0.142
  remote donors 0.0862
  acoustic phonons 0.0195
alloy mobility with mass, shape, screening: 1.86e+05 cm^2/Vs
rough combined mobility: 1.33e+05 cm^2/Vs
300 K: alloy share if total is roughly 1e+04 cm^2/Vs: 6 %
```
